# Minimum current of an ambipolar Schottky-barrier transistor at half drain voltage: a program that tests the result

```python
"""
Ambipolar Schottky-barrier transistor with midgap contacts and symmetric bands.
Result under test: I(Vg) = I(Vd - Vg), so Vg = Vd/2 is stationary; it is the
minimum for thin contact barriers, but lies on a plateau for thick barriers.
Vg: gate voltage from flat band at zero contact offset;
Vd: drain voltage; source grounded.
U(x): midgap energy (eV); HALF_GAP: half the band gap (eV);
HV: hbar times band velocity (eV nm); lam: screening length (nm);
length: channel length (nm); KT: thermal energy (eV).
The wave equation is -i HV sigma_z psi' + HALF_GAP sigma_x psi + U psi = E psi,
with massless leads. Currents include four spin/valley channels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import expit

TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
HALF_GAP = 0.3
HV = 0.6
LAM = 3.0
LENGTH = 40.0
VD = 0.4
CONDUCTANCE = 4 * const.e**2 / const.h * 1e9  # nA/V


def fermi(energy):
    return expit(-energy / KT)


def midgap(x, vg, vd, lam, length, offset=0.0):
    left = (offset + vg) * np.sinh((length - x) / lam)
    right = (offset - vd + vg) * np.sinh(x / lam)
    return -vg + (left + right) / np.sinh(length / lam)


def transmission(energy, vg, vd, lam=LAM, length=LENGTH,
                 offset=0.0, half_gap=HALF_GAP):
    """Transfer-matrix transmission, accumulated from drain to source."""
    count = int(np.ceil(length / min(1.0, lam / 12)))
    dx = length / count
    centres = (np.arange(count) + 0.5) * dx
    potential = midgap(centres, vg, vd, lam, length, offset)
    row1 = np.zeros(len(energy), dtype=complex)
    row2 = np.ones(len(energy), dtype=complex)
    for u in potential[::-1]:
        w = energy - u
        kappa = np.sqrt(half_gap**2 - w**2 + 0j) / HV + 1e-12
        growth = np.exp(kappa * dx)
        c = (growth + 1 / growth) / 2
        s = (growth - 1 / growth) / (2 * kappa * HV)
        new1 = row1 * (c + 1j * w * s) + row2 * (1j * half_gap * s)
        new2 = row1 * (-1j * half_gap * s) + row2 * (c - 1j * w * s)
        row1, row2 = new1, new2
    return (1 / np.abs(row2))**2


def branches(vg, vd=VD, lam=LAM, length=LENGTH, offset=0.0,
             half_gap=HALF_GAP, step=0.001):
    """Electron and hole currents (nA), split at channel midgap."""
    span = vd / 2 + half_gap + 0.3
    count = int(round(span / step))
    y = np.linspace(-span, span, 2 * count + 1)
    energy = y - vd / 2
    trans = transmission(energy, vg, vd, lam, length, offset, half_gap)
    density = trans * (fermi(energy) - fermi(energy + vd))
    scale = CONDUCTANCE * (y[1] - y[0])
    electron = energy > -vg
    return scale * density[electron].sum(), scale * density[~electron].sum()


def current(vg, **options):
    return sum(branches(vg, **options))


def find_minimum(function, low, high):
    result = minimize_scalar(function, bounds=(low, high), method="bounded",
                             options={"xatol": 2e-4})
    assert result.success
    return result.x, result.fun


# Electrostatic profile against a finite-difference boundary-value solution.
nodes = 801
x = np.linspace(0, LENGTH, nodes)
h = x[1] - x[0]
test_gate = 0.13
bands = np.zeros((3, nodes - 2))
bands[0, 1:] = 1
bands[1] = -2 - (h / LAM)**2
bands[2, :-1] = 1
rhs = np.full(nodes - 2, test_gate * (h / LAM)**2)
rhs[-1] += VD
fd_profile = solve_banded((1, 1), bands, rhs)
assert np.max(np.abs(fd_profile - midgap(x[1:-1], test_gate, VD,
                                         LAM, LENGTH))) < 1e-4

# Sliced transfer matrices against direct integration of the wave equation.
for test_energy in (0.15, 0.25, 0.36):
    def wave(position, psi):
        w = test_energy - midgap(position, 0.2, VD, LAM, LENGTH)
        return [1j * (w * psi[0] - HALF_GAP * psi[1]) / HV,
                1j * (HALF_GAP * psi[0] - w * psi[1]) / HV]
    solution = solve_ivp(wave, (LENGTH, 0), np.array([1 + 0j, 0j]),
                         rtol=1e-8, atol=1e-10)
    direct = 1 / abs(solution.y[0, -1])**2
    sliced = transmission(np.array([test_energy]), 0.2, VD)[0]
    assert abs(sliced / direct - 1) < 0.02

# Combined electron-hole and source-drain exchange, energy by energy.
energies = np.linspace(-0.65, 0.55, 61)
original = transmission(energies, test_gate, VD)
mirrored = transmission(-energies - VD, VD - test_gate, VD)
assert np.allclose(original, mirrored, rtol=1e-6, atol=1e-20)
shifted_contacts = transmission(energies, test_gate, VD, offset=0.03)
wrong_mirror = transmission(-energies - VD, VD - test_gate, VD, offset=0.03)
assert not np.allclose(shifted_contacts, wrong_mirror, rtol=0.01, atol=1e-8)

# Current branches, their mirror relation and electron-branch convexity.
gates = np.linspace(0, VD, 9)
electron, hole = np.array([branches(v) for v in gates]).T
total = electron + hole
assert np.allclose(hole, electron[::-1], rtol=1e-6)
assert np.all(np.diff(electron, 2) > 0)
assert np.argmin(total) == len(gates) // 2
centre_current = total[len(gates) // 2]
fine_current = current(VD / 2, step=0.0005)
assert abs(centre_current / fine_current - 1) < 0.01

# Locate the minimum without imposing the midpoint.
minimum_results = []
for drain in (0.2, 0.4, 0.5):
    place, value = find_minimum(lambda v: current(v, vd=drain), 0, drain)
    assert abs(place - drain / 2) < 0.005
    minimum_results.append((drain, place, value))
assert minimum_results[0][2] < minimum_results[1][2] < minimum_results[2][2]


# Thin-barrier limit: sharp channel gap and no contact reflection.
def window(y, drain):
    return fermi(y - drain / 2) - fermi(y + drain / 2)


def thin_current(shift, drain):
    upper = quad(lambda e: window(e - shift, drain), HALF_GAP, 2.5,
                 epsabs=1e-13, epsrel=1e-10, limit=200)[0]
    lower = quad(lambda e: window(e - shift, drain), -2.5, -HALF_GAP,
                 epsabs=1e-13, epsrel=1e-10, limit=200)[0]
    return CONDUCTANCE * (upper + lower)


for drain in (0.1, 0.4, 1.0):
    for shift in (0.03, 0.12, 0.3):
        delta = 1e-4
        slope = (thin_current(shift + delta, drain)
                 - thin_current(shift - delta, drain)) / (2 * delta)
        formula = CONDUCTANCE * (window(HALF_GAP - shift, drain)
                                 - window(HALF_GAP + shift, drain))
        assert slope > 0
        assert abs(slope / formula - 1) < 1e-3
thin_formula = 2 * CONDUCTANCE * KT * (
    np.logaddexp(0, (VD / 2 - HALF_GAP) / KT)
    - np.logaddexp(0, -(VD / 2 + HALF_GAP) / KT))
assert abs(thin_formula / thin_current(0, VD) - 1) < 1e-6

# A gradual, monotone transmission also has its lowest current at the centre.
eps = np.linspace(-2.5, 2.5, 50001)
tau = np.sqrt(np.maximum(0, 1 - HALF_GAP**2 / np.maximum(eps**2, 1e-12)))
for drain in (0.1, 0.4, 1.0):
    values = [np.sum(tau * window(eps - s, drain))
              for s in (0, 0.03, 0.1, 0.2, 0.4)]
    assert np.all(np.diff(values) > 0)


# Thick-barrier classical limit: a carrier must clear the profile's extremum.
def classical_from_profile(vg, drain):
    positions = np.linspace(0, 3000, 6001)
    profile = midgap(positions, vg, drain, 100, 3000)
    top = profile.max() + HALF_GAP
    bottom = profile.min() - HALF_GAP
    flux = lambda e: fermi(e) - fermi(e + drain)
    above = quad(flux, top, top + 1, epsabs=1e-14)[0]
    below = quad(flux, bottom - 1, bottom, epsabs=1e-14)[0]
    return CONDUCTANCE * (above + below)


def classical_formula(vg, drain):
    barriers = np.array([HALF_GAP + max(0, -vg),
                         HALF_GAP + max(0, vg - drain)])
    return CONDUCTANCE * KT * np.sum(
        np.logaddexp(0, -barriers / KT)
        - np.logaddexp(0, -(barriers + drain) / KT))


SMALL_VD = 0.1
classical = []
for gate in (-0.1, 0.02, 0.05, 0.08, 0.2):
    numerical = classical_from_profile(gate, SMALL_VD)
    assert abs(numerical / classical_formula(gate, SMALL_VD) - 1) < 1e-3
    classical.append(numerical)
assert np.allclose(classical[1:4], classical[2], rtol=1e-6)
assert classical[0] < 0.6 * classical[2]
assert classical[4] < 0.6 * classical[2]

# Full wave calculation: current at one gate voltage beyond Vd, relative to
# the midpoint, for several thicknesses.
thickness_results = []
for thickness in (3.0, 10.0, 30.0, 100.0):
    options = dict(vd=SMALL_VD, lam=thickness, length=10 * thickness,
                   step=0.0005)
    middle = current(SMALL_VD / 2, **options)
    moved = current(SMALL_VD / 2 + 0.1, **options)
    thickness_results.append((thickness, moved / middle))
assert thickness_results[0][1] > 1.05
assert thickness_results[-1][1] < 0.95

# Unequal branches: local prediction against numerical minimization.
dv = 0.02
before, middle, after = [branches(VD / 2 + d)[0] for d in (-dv, 0, dv)]
first = (after - before) / (2 * dv)
second = (after - 2 * middle + before) / dv**2
hole_factor = 2.0
predicted_shift = np.log(hole_factor) / (2 * second / first)


def unequal_current(vg):
    n_current, p_current = branches(vg)
    return n_current + hole_factor * p_current


unequal_place, _ = find_minimum(unequal_current, 0.05, 0.35)
unequal_shift = unequal_place - VD / 2
assert abs(unequal_shift / predicted_shift - 1) < 0.15
contact_offset = 0.03
offset_place, _ = find_minimum(
    lambda v: current(v, offset=contact_offset), 0.05, 0.35)
assert offset_place > VD / 2 + 0.005

# Sizes of neglected effects; capacitance and mean free path are rough inputs.
gate_capacitance = 0.3  # aF/nm
mean_free_path = 300.0  # nm


def source_equilibrium_density(vg):
    integrand = lambda k: fermi(np.hypot(HALF_GAP, HV * k) - vg)
    return 4 / np.pi * quad(integrand, 0, 5, epsabs=1e-12)[0]


density_centre = source_equilibrium_density(VD / 2)
density_end = source_equilibrium_density(VD)
charge_scale = const.e * 1e18 / gate_capacitance
second_subband = current(VD / 2, half_gap=2 * HALF_GAP)
assert second_subband < 0.05 * centre_current
field = abs(midgap(1e-4, VD / 2, VD, LAM, LENGTH)) / 1e-4 * 10

print(f"Temperature: {TEMPERATURE:.0f} K; kT: {KT:.5f} eV")
print(f"Band gap: {2 * HALF_GAP:.2f} eV; hbar v: {HV:.2f} eV nm")
print(f"Screening length: {LAM:.1f} nm; channel length: {LENGTH:.1f} nm")
print(f"Main drain voltage: {VD:.2f} V")
print("Vg (V), electron, hole and total current (nA):")
for row in zip(gates, electron, hole, total):
    print(f"  {row[0]:.2f}  {row[1]:.4g}  {row[2]:.4g}  {row[3]:.4g}")
print("Vd (V), located minimum Vg (V), minimum current (nA):")
for row in minimum_results:
    print(f"  {row[0]:.2f}  {row[1]:.4f}  {row[2]:.4g}")
print(f"Reflectionless thin-barrier formula at main Vd: {thin_formula:.4g} nA")
print(f"Minimum current, full/reflectionless thin-barrier: {centre_current / thin_formula:.3f}")
print(f"Thickness comparison: Vd = {SMALL_VD:.2f} V, L = 10 lambda")
print("lambda (nm), I(Vd/2 + 0.1 V)/I(Vd/2):")
for row in thickness_results:
    print(f"  {row[0]:.0f}  {row[1]:.3f}")
print(f"Classical thick-barrier current, centre: {classical[2]:.4g} nA")
print(f"Classical current at Vg = 0.20 V: {classical[4]:.4g} nA")
print(f"Coarse finite-difference electron slope In' at centre: {first:.4g} nA/V")
print(f"Coarse finite-difference electron curvature In'' at centre: {second:.4g} nA/V^2")
print(f"Hole-current factor: {hole_factor:.1f}")
print(f"Predicted minimum shift: {1000 * predicted_shift:.1f} mV")
print(f"Computed minimum shift: {1000 * unequal_shift:.1f} mV")
print(f"Contact midgap offset: {1000 * contact_offset:.0f} meV")
print(f"Minimum shift from offset: {1000 * (offset_place - VD / 2):.1f} mV")
print(f"Rough gate capacitance: {gate_capacitance:.2f} aF/nm")
print(f"Band-state electron density at source equilibrium, Vg = Vd/2: {density_centre:.4g} /nm")
print(f"Charge potential scale there: {1000 * density_centre * charge_scale:.2f} mV")
print(f"Band-state electron density at source equilibrium, Vg = Vd: {density_end:.4g} /nm")
print(f"Charge potential scale there: {1000 * density_end * charge_scale:.0f} mV")
print(f"Second/first subband current: {second_subband / centre_current:.2e}")
print(f"Rough mean free path: {mean_free_path:.0f} nm")
print(f"Backscattering factor for transparent contacts: {mean_free_path / (mean_free_path + LENGTH):.3f}")
print(f"Contact field at minimum: {field:.3f} MV/cm")
print(f"Band-to-band margin Eg - eVd: {2 * HALF_GAP - VD:.2f} eV")
print("every check passed")
```

Running it gives:

```
Temperature: 300 K; kT: 0.02585 eV
Band gap: 0.60 eV; hbar v: 0.60 eV nm
Screening length: 3.0 nm; channel length: 40.0 nm
Main drain voltage: 0.40 V
Vg (V), electron, hole and total current (nA):
  0.00  0.01738  851.9  851.9
  0.05  0.07551  359.2  359.2
  0.10  0.3256  111.8  112.1
  0.15  1.415  27.38  28.8
  0.20  6.223  6.223  12.45
  0.25  27.38  1.415  28.8
  0.30  111.8  0.3256  112.1
  0.35  359.2  0.07551  359.2
  0.40  851.9  0.01738  851.9
Vd (V), located minimum Vg (V), minimum current (nA):
  0.20  0.1000  0.633
  0.40  0.2000  12.45
  0.50  0.2500  55.04
Reflectionless thin-barrier formula at main Vd: 165.7 nA
Minimum current, full/reflectionless thin-barrier: 0.075
Thickness comparison: Vd = 0.10 V, L = 10 lambda
lambda (nm), I(Vd/2 + 0.1 V)/I(Vd/2):
  3  8.666
  10  2.304
  30  1.011
  100  0.721
Classical thick-barrier current, centre: 0.07158 nA
Classical current at Vg = 0.20 V: 0.03654 nA
Coarse finite-difference electron slope In' at centre: 196 nA/V
Coarse finite-difference electron curvature In'' at centre: 5669 nA/V^2
Hole-current factor: 2.0
Predicted minimum shift: 12.0 mV
Computed minimum shift: 11.6 mV
Contact midgap offset: 30 meV
Minimum shift from offset: 8.5 mV
Rough gate capacitance: 0.30 aF/nm
Band-state electron density at source equilibrium, Vg = Vd/2: 0.004976 /nm
Charge potential scale there: 2.66 mV
Band-state electron density at source equilibrium, Vg = Vd: 0.5472 /nm
Charge potential scale there: 292 mV
Second/first subband current: 2.92e-06
Rough mean free path: 300 nm
Backscattering factor for transparent contacts: 0.882
Contact field at minimum: 0.667 MV/cm
Band-to-band margin Eg - eVd: 0.20 eV
every check passed
```
